# Choosing Positive, Charge-Conserving Mesh Adaptation for Electronegative Plasma Fronts: test program

```python
"""Positive, charge-conserving adaptive finite volumes for an electronegative front.

Result under test: exponentially fitted implicit fluxes keep densities positive;
Gauss's law and tied cell splitting conserve charge and all surviving face fields.
The resulting core-edge front agrees with an independent quasi-neutral solution.

State columns: p positive ions, n negative ions, e electrons, all in units N0,
and E, the electric field in V/m at the right face of each cell.
x runs from the symmetry plane to a floating wall; temperatures are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded

q, eps0, kB, amu = const.e, const.epsilon_0, const.k, const.atomic_mass
N0 = 1e15                         # density unit, m^-3
L = 0.01                          # half gap, m
gas_T, pressure = 300.0, 1.0      # K, Torr
Te, Ti = 2.0, kB * gas_T / q      # eV
mu_p, mu_n, mu_e = 0.15, 0.20, 30.0   # m^2/(V s)
G0 = 3e19 / N0                    # ionization rate in N0/s
attach = 1000.0                   # 1/s
recomb = 1e-13 * N0               # 1/(N0 s)
charge_factor = q * N0 / eps0     # V/m^2 per density unit
mass_p, mass_n, mass_gas = 32 * amu, 16 * amu, 28 * amu


def mean_speed(temp_eV, mass):
    return np.sqrt(8 * q * temp_eV / (np.pi * mass))


# charge sign, mobility, temperature, wall collection speed
SPECIES = [(1, mu_p, Ti, mean_speed(Ti, mass_p) / 4),
           (-1, mu_n, Ti, mean_speed(Ti, mass_n) / 4),
           (-1, mu_e, Te, mean_speed(Te, const.m_e) / 4)]
MU = np.array([mu_p, mu_n, mu_e])


def fitted(w):
    """Return B(-w), B(w), and dB/dw without overflow."""
    a = np.maximum(np.abs(w), 1e-12)
    base = a * np.exp(-a) / (-np.expm1(-a))
    back = base + np.maximum(-w, 0)
    out = base + np.maximum(w, 0)
    small = np.abs(w) < 1e-3
    safe = np.where(small, 1.0, w)
    slope = np.where(small, -0.5 + w / 6, back * (1 - out) / safe)
    return out, back, slope


def fluxes(U, h):
    """Right-face particle fluxes and their derivatives."""
    shape = (len(h), 3)
    flux, own, nxt, dE = [np.zeros(shape) for _ in range(4)]
    d = (h[:-1] + h[1:]) / 2
    E = U[:-1, 3]
    for k, (z, mu, T, speed) in enumerate(SPECIES):
        out, back, slope = fitted(z * E * d / T)
        g = mu * T / d
        left, right = U[:-1, k], U[1:, k]
        flux[:-1, k] = g * (out * left - back * right)
        own[:-1, k], nxt[:-1, k] = g * out, -g * back
        dE[:-1, k] = z * mu * ((slope + 1) * left - slope * right)
        drift = max(z * mu * U[-1, 3], 0.0)
        own[-1, k] = drift + speed
        flux[-1, k] = own[-1, k] * U[-1, k]
        dE[-1, k] = z * mu * U[-1, k] if drift > 0 else 0.0
    return flux, own, nxt, dE


def implicit_step(h, old, dt, source=G0, detach=0.0):
    """Coupled backward-Euler step; None means Newton did not converge."""
    U = old.copy()
    N = len(h)
    r = 4 * np.arange(N)
    for _ in range(30):
        flux, own, nxt, dE = fluxes(U, h)
        p, n, e, E = U.T
        rec = recomb * p * n
        rates = np.column_stack((source - rec,
                                 attach * e - rec - detach * n,
                                 source - attach * e + detach * n))
        F = np.zeros((N, 4))
        F[:, :3] = (h[:, None] * ((U - old)[:, :3] / dt - rates) + flux)
        F[1:, :3] -= flux[:-1]
        F[:, 3] = E - charge_factor * h * (p - n - e)
        F[1:, 3] -= E[:-1]
        if not np.isfinite(F).all():
            return None
        ab = np.zeros((9, 4 * N))

        def put(row, col, value):
            ab[4 + row - col, col] = value

        losses = (recomb * n, recomb * p + detach, attach)
        for k in range(3):
            diagonal = h / dt + own[:, k] + h * losses[k]
            diagonal[1:] -= nxt[:-1, k]
            put(r + k, r + k, diagonal)
            put(r[:-1] + k, r[1:] + k, nxt[:-1, k])
            put(r[1:] + k, r[:-1] + k, -own[:-1, k])
            put(r + k, r + 3, dE[:, k])
            put(r[1:] + k, r[:-1] + 3, -dE[:-1, k])
            put(r + 3, r + k, -charge_factor * h * SPECIES[k][0])
        put(r, r + 1, h * recomb * p)
        put(r + 1, r, h * recomb * n)
        put(r + 1, r + 2, -h * attach)
        put(r + 2, r + 1, -h * detach)
        put(r + 3, r + 3, 1.0)
        put(r[1:] + 3, r[:-1] + 3, -1.0)
        try:
            delta = solve_banded((4, 4), ab, -F.ravel()).reshape(N, 4)
        except (ValueError, np.linalg.LinAlgError):
            return None
        new = U + delta
        new[:, :3] = np.maximum(new[:, :3], 0.1 * U[:, :3])
        density_change = np.max(np.abs(new - U)[:, :3] / (U[:, :3] + 1e-6))
        field_change = np.max(np.abs(new[:, 3] - E)) / (np.max(np.abs(E)) + 1)
        U = new
        if max(density_change, field_change) < 1e-8:
            return U
    return None


def settle(h, U, source=G0, detach=0.0):
    """Approach a steady state through increasing implicit time steps."""
    dt = 1e-7
    for _ in range(400):
        new = implicit_step(h, U, dt, source, detach)
        if new is None:
            dt /= 8
        else:
            U, dt = new, 4 * dt
        if dt > 10:
            return U
        if dt < 1e-14:
            break
    raise RuntimeError("steady solution was not reached")


# Integer mesh coordinates make sibling cells and surviving faces unambiguous.
UNITS = 2048
unit = L / UNITS


def gauss_field(U, h):
    return np.cumsum(charge_factor * h * (U[:, 0] - U[:, 1] - U[:, 2]))


def split_cells(edges, U, mask, tied=True):
    """Conservative positive split; tied=False limits p independently."""
    size = np.diff(edges)
    centre = (edges[:-1] + edges[1:]) / 2
    gradient = np.diff(U[:, :3], axis=0) / np.diff(centre)[:, None]
    left = np.vstack((np.zeros(3), gradient))
    right = np.vstack((gradient, np.zeros(3)))
    limited = np.where(left * right > 0,
                       np.sign(left) * np.minimum(abs(left), abs(right)), 0)
    s = limited * size[:, None] / 4
    if tied:
        s[:, 0] = s[:, 1] + s[:, 2]
        factor = np.minimum(1, 0.9 * U[:, 0] / np.maximum(abs(s[:, 0]), 1e-100))
        s *= factor[:, None]
    repeats = 1 + mask.astype(int)
    index = np.repeat(np.arange(len(U)), repeats)
    start = np.cumsum(repeats) - repeats
    sign = np.zeros(len(index), dtype=int)
    sign[start[mask]], sign[start[mask] + 1] = -1, 1
    new = U[index].copy()
    new[:, :3] += sign[:, None] * s[index]
    starts = edges[:-1][index] + (sign > 0) * (size[index] // 2)
    new_edges = np.append(starts, edges[-1])
    new[:, 3] = gauss_field(new, np.diff(new_edges) * unit)
    return new_edges, new


def remesh(edges, U):
    """Split and grade first; then merge quiet siblings within the 2:1 limit.

    Cells split here are never merged here, so no face is removed and recreated.
    """
    size = np.diff(edges)
    density = U[:, :3]
    floor = 0.002 * density[:, 0].max()
    scale = np.maximum(density[:-1], density[1:]) + floor
    jump = np.max(abs(np.diff(density, axis=0)) / scale, axis=1)
    indicator = np.maximum(np.append(0, jump), np.append(jump, 0))
    field = abs(U[:, 3])
    drop = size * unit * np.maximum(np.append(0, field[:-1]), field) / Ti
    refine = ((indicator > 0.15) & (size > 2)) | ((drop > 1) & (size > 8))
    quiet = (indicator < 0.05) & ((drop < 0.4) | (size < 8))
    mask = refine
    while mask.any():
        edges, U = split_cells(edges, U, mask)
        quiet = np.repeat(quiet & ~mask, 1 + mask.astype(int))
        size = np.diff(edges)
        smaller = np.minimum(np.append(size[0], size[:-1]),
                             np.append(size[1:], size[-1]))
        mask = size > 2 * smaller
    second = np.zeros(len(U), dtype=bool)
    i = 0
    while i < len(U) - 1:
        siblings = (size[i] == size[i + 1] and size[i] < 128
                    and edges[i] % (2 * size[i]) == 0)
        left_ok = i == 0 or size[i - 1] >= size[i]
        right_ok = i + 2 >= len(U) or size[i + 2] >= size[i]
        if siblings and left_ok and right_ok and quiet[i] and quiet[i + 1]:
            second[i + 1] = True
            i += 2
        else:
            i += 1
    start = np.flatnonzero(~second)
    counts = np.add.reduceat(U[:, :3] * size[:, None], start, axis=0)
    edges = np.append(edges[start], edges[-1])
    new = np.zeros((len(start), 4))
    new[:, :3] = counts / np.diff(edges)[:, None]
    new[:, 3] = gauss_field(new, np.diff(edges) * unit)
    return edges, new


def centres(h):
    return np.cumsum(h) - h / 2


def front_position(x, n, e):
    ratio = np.log(n / e)
    below = np.flatnonzero(ratio < 0)
    if len(below) == 0:
        return L
    i = below[0]
    if i == 0:
        return 0.0
    return x[i-1] + (x[i]-x[i-1]) * ratio[i-1] / (ratio[i-1]-ratio[i])


def steepest_length(x, n, limit):
    use = x[1:] < limit
    return 1 / np.max((-np.diff(np.log(n)) / np.diff(x))[use])


# Closed-box equilibrium: exponential law against fitted and central fluxes.
box_n, box_w, long_dt = 6, 3.0, 1e10


def box_solution(out, back):
    A = np.eye(box_n) / long_dt
    for i in range(box_n - 1):
        A[i, i] += out
        A[i, i+1] -= back
        A[i+1, i] -= out
        A[i+1, i+1] += back
    return np.linalg.solve(A, np.ones(box_n) / long_dt)


out, back, _ = fitted(np.array([box_w]))
fitted_box = box_solution(out[0], back[0])
central_box = box_solution(1 + box_w / 2, 1 - box_w / 2)
exact_box = np.exp(box_w * np.arange(box_n))
exact_box *= box_n / exact_box.sum()
assert np.max(abs(fitted_box / exact_box - 1)) < 1e-3
assert fitted_box.min() > 0 and central_box.min() < 0

# Positivity for irregular cells, changing field directions and an empty start.
rng = np.random.default_rng(4)
random_h = rng.uniform(0.2, 2.0, 20)
random_d = (random_h[:-1] + random_h[1:]) / 2
ro, rb, _ = fitted(rng.uniform(-15, 15, 19))
A = np.diag(random_h / 100)
for i in range(19):
    A[i, i] += ro[i] / random_d[i]
    A[i, i+1] -= rb[i] / random_d[i]
    A[i+1, i] -= ro[i] / random_d[i]
    A[i+1, i+1] += rb[i] / random_d[i]
load = np.zeros(20)
load[7] = random_h[7] / 100
random_result = np.linalg.solve(A, load)
assert random_result.min() >= -1e-12 * random_result.max()

# Transient with remeshing after every accepted step.
edges = np.arange(0, UNITS + 1, 32)
U = np.tile([12.0, 8.0, 4.0, 0.0], (len(edges) - 1, 1))
time, dt, wall_number = 0.0, 1e-10, 0.0
steps, changed_meshes, max_cells = 0, 0, len(U)
minimum_density, count_error, face_error = np.inf, 0.0, 0.0
while time < 0.03:
    h = np.diff(edges) * unit
    new = implicit_step(h, U, dt)
    if new is None:
        dt /= 4
        assert dt > 1e-15
        continue
    wall_flux = fluxes(new, h)[0][-1]
    wall_number += dt * (wall_flux[0] - wall_flux[1] - wall_flux[2])
    new_edges, moved = remesh(edges, new)
    new_size = np.diff(new_edges)
    assert np.all(new_size[1:] <= 2 * new_size[:-1])
    assert np.all(new_size[:-1] <= 2 * new_size[1:])
    before = np.sum(h[:, None] * new[:, :3], axis=0)
    after = np.sum(new_size[:, None] * unit * moved[:, :3], axis=0)
    count_error = max(count_error, np.max(abs(after / before - 1)))
    _, ia, ib = np.intersect1d(edges[1:], new_edges[1:], return_indices=True)
    difference = np.max(abs(new[ia, 3] - moved[ib, 3]))
    face_error = max(face_error, difference / (np.max(abs(new[:, 3])) + 1))
    minimum_density = min(minimum_density, new[:, :3].min(), moved[:, :3].min())
    changed_meshes += not np.array_equal(edges, new_edges)
    edges, U = new_edges, moved
    max_cells = max(max_cells, len(U))
    time += dt
    steps += 1
    dt = min(1.4 * dt, 1e-3)
h = np.diff(edges) * unit
volume_number = np.sum(h * (U[:, 0] - U[:, 1] - U[:, 2]))
ledger_error = abs(volume_number + wall_number) / abs(wall_number)
assert minimum_density >= 0 and changed_meshes > 0
assert count_error < 1e-11 and face_error < 1e-7
assert ledger_error < 1e-6

# Steady solution on a mesh adapted to that solution.
for _ in range(8):
    h = np.diff(edges) * unit
    U = settle(h, U)
    new_edges, moved = remesh(edges, U)
    if np.array_equal(edges, new_edges):
        break
    edges, U = new_edges, moved
h = np.diff(edges) * unit
U = settle(h, U)
x = centres(h)
p, n, e, E = U.T
flux = fluxes(U, h)[0]
x_front = front_position(x, n, e)
assert 0 < x_front < 0.9 * L
x_outer = (x_front + L) / 2
decay = steepest_length(x, n, x_outer)
current_error = np.max(abs(flux @ np.array([1, -1, -1]))) / flux[-1, 0]
assert current_error < 1e-5

# Splitting: mean face field and absence of artificial charge in neutral cells.
all_cells = np.ones(len(U), dtype=bool)
_, divided = split_cells(edges, U, all_cells)
mean_field = (np.append(0, E[:-1]) + E) / 2
assert np.max(abs(divided[::2, 3] - mean_field)) < 1e-7 * np.max(E)
neutral = U.copy()
neutral[:, 0] = neutral[:, 1] + neutral[:, 2]
neutral[:, 3] = 0
_, tied_split = split_cells(edges, neutral, all_cells)
_, free_split = split_cells(edges, neutral, all_cells, tied=False)
tied_field = np.max(abs(tied_split[:, 3]))
free_field = np.max(abs(free_split[:, 3]))
assert free_field > 1000 * tied_field

# Force balance, local front laws and outer negative-ion density.
d = np.diff(x)
force_errors = []
for place in (x_front, x_outer):
    j = np.searchsorted(x, place)
    thermal = Ti * (p + n) + Te * e
    drop = thermal[0] - thermal[j]
    E_centre = (E[j-1] + E[j]) / 2
    friction = np.sum(d[:j] * (flux[:j] / MU).sum(axis=1))
    predicted = friction - E_centre**2 / (2 * charge_factor)
    force_errors.append(abs(drop / predicted - 1))
assert max(force_errors) < 0.02
i = np.searchsorted(x, x_front) - 1
pf, nf, ef = [(u[i] + u[i+1]) / 2 for u in (p, n, e)]
tau = Ti / Te
field_law = ((flux[i, 0] / mu_p - flux[i, 1] / mu_n
              - tau * flux[i, 2] / mu_e) / (pf + nf + tau * ef))
slope_fv = np.log(n[i] / n[i+1]) / d[i]
slope_law = (E[i] + flux[i, 1] / (mu_n * np.sqrt(n[i] * n[i+1]))) / Ti
assert abs(field_law / E[i] - 1) < 0.05
assert abs(slope_law / slope_fv - 1) < 0.05
j = np.searchsorted(x, x_outer) - 1
outer_n = (n[j] + n[j+1]) / 2
outer_law = attach * np.sum((h * e)[j+1:]) / (mu_n * E[j])
assert abs(outer_law / outer_n - 1) < 0.10

# Independent quasi-neutral collocation solution through the front.
faces = np.cumsum(h)
edge_e = np.interp(x_outer, x, e)
edge_flux = np.interp(x_outer, faces, flux[:, 1])


def neutral_ode(s, y):
    nn, ee, fp, fn = y
    fe = fp - fn
    field = ((fp / mu_p - fn / mu_n - tau * fe / mu_e)
             / (2 * nn + (1 + tau) * ee))
    loss = recomb * (nn + ee) * nn
    return x_outer * np.array([
        -(nn * field + fn / mu_n) / Ti,
        -(ee * field + fe / mu_e) / Te,
        G0 - loss, attach * ee - loss])


def neutral_boundary(left, right):
    return np.array([left[2], left[3], right[1] - edge_e, right[3] - edge_flux])


s = np.linspace(0, 1, 400)
guess = np.array([np.interp(s * x_outer, x, n), np.interp(s * x_outer, x, e),
                  np.interp(s * x_outer, np.append(0, faces), np.append(0, flux[:, 0])),
                  np.interp(s * x_outer, np.append(0, faces), np.append(0, flux[:, 1]))])
qn = solve_bvp(neutral_ode, neutral_boundary, s, guess, tol=1e-4, max_nodes=10000)
assert qn.success, qn.message
fine_s = np.linspace(0, 1, 3000)
qn_values = qn.sol(fine_s)
qn_front = front_position(fine_s * x_outer, qn_values[0], qn_values[1])
assert abs(qn_front / x_front - 1) < 0.05
assert abs(qn_values[0, 0] / n[0] - 1) < 0.05


# Mesh comparison with a fine grid and with the same number of equal cells.
def uniform_solution(number):
    hh = np.full(number, L / number)
    xx = centres(hh)
    start = np.zeros((number, 4))
    for k in range(3):
        start[:, k] = np.interp(xx, x, U[:, k])
    start[:, 3] = gauss_field(start, hh)
    result = settle(hh, start)
    return (front_position(xx, result[:, 1], result[:, 2]), result[0, 1],
            steepest_length(xx, result[:, 1], x_outer))


reference = np.array(uniform_solution(2048))
equal_number = np.array(uniform_solution(len(U)))
adaptive = np.array([x_front, n[0], decay])
adaptive_error = abs(adaptive / reference - 1)
uniform_error = abs(equal_number / reference - 1)
assert np.all(adaptive_error < [0.02, 0.02, 0.05])

# Rerun with omitted effects, at the same total ionization where relevant.
detachment = 1000.0
det = settle(h, U, detach=detachment)
det_front = front_position(x, det[:, 1], det[:, 2])
following = U.copy()
for _ in range(10):
    profile = G0 * L * following[:, 2] / np.sum(h * following[:, 2])
    previous = following[0, 1]
    following = settle(h, following, source=profile)
source_change = abs(following[0, 1] / previous - 1)
assert source_change < 0.01
following_front = front_position(x, following[:, 1], following[:, 2])
free_path = mu_p * mass_p * mean_speed(Ti, mass_p) / q
heat_front = mass_gas * (mu_p * E[i])**2 / (3 * q)
heat_wall = mass_gas * (mu_p * E[-1])**2 / (3 * q)
gas_density = pressure * const.torr / (kB * gas_T)
potential = np.sum(E[:-1] * d) + E[-1] * h[-1] / 2


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("half gap", L * 100, "cm")
show("gas pressure", pressure, "Torr")
show("gas temperature", gas_T, "K")
show("gas density", gas_density * 1e-6, "cm^-3")
show("electron temperature", Te, "eV")
show("ion temperature", Ti, "eV")
print("mobilities p, n, e:", *[f"{m*1e4:.4g}" for m in MU], "cm2/Vs")
show("ionization rate", G0 * N0 * 1e-6, "cm^-3 s^-1")
show("attachment frequency", attach, "s^-1")
show("recombination coefficient", recomb / N0 * 1e6, "cm3/s")
show("closed box: w per cell", box_w)
show("closed box: smallest fitted density", fitted_box.min())
show("closed box: smallest central density", central_box.min())
print("transient steps, changed meshes:", steps, changed_meshes)
print("largest, final number of cells:", max_cells, len(U))
print(f"smallest, largest cell: {h.min()*1e6:.4g}, {h.max()*1e6:.4g} um")
show("smallest transient density", minimum_density * N0 * 1e-6, "cm^-3")
show("largest relative remesh count error", count_error, digits=2)
show("largest relative surviving-field error", face_error, digits=2)
show("relative charge-ledger error", ledger_error, digits=2)
show("steady wall charge", -eps0 * E[-1] * 1e8, "pC/cm2")
show("neutral split field, tied", tied_field / 100, "V/cm", 2)
show("neutral split field, independent", free_field / 100, "V/cm", 3)
show("central positive-ion density", p[0] * N0 * 1e-6, "cm^-3")
show("central negative-ion density", n[0] * N0 * 1e-6, "cm^-3")
show("central electron density", e[0] * N0 * 1e-6, "cm^-3")
show("central n/e", n[0] / e[0])
show("front position", x_front * 1000, "mm")
show("quasi-neutral front position", qn_front * 1000, "mm")
show("quasi-neutral central n", qn_values[0, 0] * N0 * 1e-6, "cm^-3")
show("field at front", E[i] / 100, "V/cm")
show("quasi-neutral field law at front", field_law / 100, "V/cm")
show("negative-ion decay length at front", 1e6 / slope_fv, "um")
show("decay length from local law", 1e6 / slope_law, "um")
show("steepest negative-ion decay length", decay * 1e6, "um")
show("outer test position", x_outer * 1000, "mm")
show("outer negative-ion density", outer_n * N0 * 1e-6, "cm^-3")
show("outer density from flux law", outer_law * N0 * 1e-6, "cm^-3")
show("largest force-balance error", max(force_errors) * 100, "%", 3)
show("field at wall", E[-1] / 100, "V/cm")
show("centre-to-wall potential drop", potential, "V")
show("fine-mesh front position", reference[0] * 1000, "mm")
for label, values in (("adaptive", adaptive_error), ("equal-cell", uniform_error)):
    print(label, "errors front, n(0) read at first cell centre, decay:",
          *[f"{100*v:.3g}" for v in values], "%")
show("positive-ion mean free path", free_path * 1e6, "um")
show("mean free path / steepest decay length", free_path / decay)
show("ion field heating at front", heat_front, "eV", 3)
show("ion field heating at wall", heat_wall, "eV", 3)
show("trial detachment frequency", detachment, "s^-1")
show("front with detachment", det_front * 1000, "mm")
show("central n with detachment", det[0, 1] * N0 * 1e-6, "cm^-3")
show("front with ionization following e", following_front * 1000, "mm")
show("central n with ionization following e", following[0, 1] * N0 * 1e-6, "cm^-3")
print("all tests passed")
```

It prints:

```
half gap: 1 cm
gas pressure: 1 Torr
gas temperature: 300 K
gas density: 3.219e+16 cm^-3
electron temperature: 2 eV
ion temperature: 0.02585 eV
mobilities p, n, e: 1500 2000 3e+05 cm2/Vs
ionization rate: 3e+13 cm^-3 s^-1
attachment frequency: 1000 s^-1
recombination coefficient: 1e-07 cm3/s
closed box: w per cell: 3
closed box: smallest fitted density: 1.744e-06
closed box: smallest central density: -1.44
transient steps, changed meshes: 76 51
largest, final number of cells: 223 197
smallest, largest cell: 19.53, 625 um
smallest transient density: 11.23 cm^-3
largest relative remesh count error: 1.1e-15
largest relative surviving-field error: 1.4e-14
relative charge-ledger error: 5.2e-13
steady wall charge: -8.245 pC/cm2
neutral split field, tied: 2.3e-13 V/cm
neutral split field, independent: 0.00164 V/cm
central positive-ion density: 1.136e+10 cm^-3
central negative-ion density: 8.458e+09 cm^-3
central electron density: 2.905e+09 cm^-3
central n/e: 2.911
front position: 2.658 mm
quasi-neutral front position: 2.668 mm
quasi-neutral central n: 8.528e+09 cm^-3
field at front: 0.5402 V/cm
quasi-neutral field law at front: 0.54 V/cm
negative-ion decay length at front: 711.3 um
decay length from local law: 711 um
steepest negative-ion decay length: 340.2 um
outer test position: 6.329 mm
outer negative-ion density: 1.544e+07 cm^-3
outer density from flux law: 1.465e+07 cm^-3
largest force-balance error: 0.207 %
field at wall: 93.12 V/cm
centre-to-wall potential drop: 14.36 V
fine-mesh front position: 2.672 mm
adaptive errors front, n(0) read at first cell centre, decay: 0.509 0.918 0.197 %
equal-cell errors front, n(0) read at first cell centre, decay: 0.389 0.287 0.795 %
positive-ion mean free path: 22.16 um
mean free path / steepest decay length: 0.06516
ion field heating at front: 6.35e-06 eV
ion field heating at wall: 0.189 eV
trial detachment frequency: 1000 s^-1
front with detachment: 1.803 mm
central n with detachment: 5.696e+09 cm^-3
front with ionization following e: 2.197 mm
central n with ionization following e: 1.034e+10 cm^-3
all tests passed
```
